# Why clustered mass defects scatter long-wavelength phonons more strongly

**Question.** A crystal contains a fixed number of heavy atoms in place of host atoms. In one sample they sit on randomly chosen sites. In another they are gathered into clusters of $N$, each much smaller than the wavelength of a phonon, and the clusters are placed at random. Why does each heavy atom scatter the phonon $N$ times more strongly in the second sample? And why does the first sample not show the same gain, when it too may hold many heavy atoms within one wavelength?

**Answer.**

## What a heavy atom does to a passing wave

A long sound wave carries neighbouring atoms along together. A heavier atom needs a larger force for the same acceleration. The surrounding lattice must supply that extra force, and the reaction to it acts on the lattice as a small source of new waves. Atoms close together are driven in step, so their waves leave in step and the amplitudes add. Energy goes as the square of the amplitude: $N$ sources in step radiate $N^2$ times the power of one, which is $N$ times more per source.

To make this quantitative, let the host have atomic mass $M$, volume per atom $V_0$ and density $\rho_0=M/V_0$. Defect $j$ at $\mathbf r_j$ has mass $M+\Delta M$, and $\delta=\Delta M/M$. The bonds are taken as unchanged. I also take one sound speed $v$ for all three acoustic branches, so that each Cartesian component $u$ of the displacement obeys its own wave equation,

$$\rho(\mathbf r)\,\ddot u=\rho_0v^2\nabla^2u,\qquad \rho(\mathbf r)=\rho_0+\Delta M\sum_j\delta^{(3)}(\mathbf r-\mathbf r_j).$$

Here $\delta^{(3)}$ is the Dirac function, not the mass contrast. For time dependence $e^{-i\omega t}$ we have $\ddot u=-\omega^2u$. Dividing by $\rho_0v^2$, with $k=\omega/v$ and $\Delta M/\rho_0=V_0\delta$, gives

$$\nabla^2u+k^2u=-k^2V_0\,\delta\sum_j\delta^{(3)}(\mathbf r-\mathbf r_j)\,u .$$

The right side is the source. It is proportional to the mass contrast and to the local motion.

## One defect, then several

The outgoing wave from a unit point source, defined by $\nabla^2g+k^2g=-\delta^{(3)}(\mathbf r)$, is

$$g(r)=\frac{e^{ikr}}{4\pi r}.$$

Away from the origin $rg$ satisfies $(rg)''+k^2rg=0$, as it must. Near the origin $g'\approx-1/(4\pi r^2)$, so the flux of $\nabla g$ through a small sphere is $-1$, which is the strength required.

In the Born approximation the motion driving each defect is that of the incident wave alone, $e^{i\mathbf k\cdot\mathbf r_j}$. The scattered wave is then

$$u_s(\mathbf r)=k^2V_0\,\delta\sum_je^{i\mathbf k\cdot\mathbf r_j}\,\frac{e^{ik|\mathbf r-\mathbf r_j|}}{4\pi|\mathbf r-\mathbf r_j|}.$$

Far away in the direction $\hat{\mathbf n}$, $|\mathbf r-\mathbf r_j|\approx r-\hat{\mathbf n}\cdot\mathbf r_j$ in the phase and $|\mathbf r-\mathbf r_j|\approx r$ in the denominator. With $\mathbf k'=k\hat{\mathbf n}$ and $\mathbf q=\mathbf k'-\mathbf k$,

$$u_s=\frac{e^{ikr}}{r}\,f\,A(\mathbf q),\qquad f=\frac{k^2V_0\,\delta}{4\pi},\qquad A(\mathbf q)=\sum_je^{-i\mathbf q\cdot\mathbf r_j}.$$

A single defect has $|A|=1$ and scatters equally in all directions. Its cross-section is $|f|^2$ integrated over the solid angle $4\pi$:

$$\sigma_1=4\pi f^2=\frac{V_0^2\,\delta^2k^4}{4\pi}.$$

For several defects $\sigma=\sigma_1\langle|A|^2\rangle$, where the brackets average over directions. Everything about the arrangement is contained in

$$|A|^2=\sum_{i,j}e^{-i\mathbf q\cdot(\mathbf r_i-\mathbf r_j)}=N+\sum_{i\neq j}\cos[\mathbf q\cdot(\mathbf r_i-\mathbf r_j)].$$

The first term is the sum of separate scatterings. The second is interference, with $N(N-1)$ terms. Since $q\le2k$, a cluster of size $R$ with $kR\ll1$ has every cosine close to 1. Then $|A|^2=N+N(N-1)=N^2$, and

$$\sigma_N=N^2\sigma_1,\qquad \frac{\sigma_N}{N}=N\sigma_1 .$$

The extra energy comes from the incident wave. A source radiates power in proportion to the part of the field at its own position that is a quarter cycle out of phase with it, which is the imaginary part of $g$:

$$\operatorname{Im}g(r)=\frac{\sin kr}{4\pi r}\;\to\;\frac{k}{4\pi}\quad(kr\to0).$$

A neighbour at a distance much less than $1/k$ therefore contributes as much to this field as the source does itself. Each of the $N$ defects works against a field $N$ times larger, and the incident wave supplies that work.

Both results were tested on a simple cubic lattice of equal masses and springs, with one displacement per site and all multiple scattering included. For a mass contrast of 0.01 and $k=0.1$ per lattice spacing, the cross-section of one defect was 1.0009 times the formula. A $2\times2\times2$ block scattered 7.96 times more per defect than a single site.

## Why random defects do not gain

Closeness to a neighbour cannot be the whole story, because random defects may also be many to a wavelength. What counts is how strongly their number varies from place to place.

Let $n_s$ be 1 if site $s$ holds a defect and 0 otherwise, with each site filled independently with probability $c$. Write $n_s=c+\eta_s$, where $\eta_s$ has zero mean. Then

$$A(\mathbf q)=c\sum_se^{-i\mathbf q\cdot\mathbf R_s}+\sum_s\eta_s\,e^{-i\mathbf q\cdot\mathbf R_s}.$$

The first sum runs over the full perfect lattice. For a long wave scattered out of the forward direction its terms cancel: for each piece of crystal there is another that sends out the opposite phase. A uniform extra mass therefore deflects nothing. It does make the crystal heavier, with mean mass $M(1+c\delta)$, so that

$$v'=\frac{v}{\sqrt{1+c\delta}}\approx v\left(1-\frac{c\delta}{2}\right).$$

This speed change was tested on a ring of masses and springs with 10 % heavy atoms and $\delta=1.5$. The squared frequency of the longest waves fell to 0.8699 of its original value, against $1/1.15=0.8696$ from the mean mass.

The scattering comes from the second sum. Different sites are independent, so $\langle\eta_s\eta_t\rangle=0$ for $s\ne t$. For the same site, $n_s^2=n_s$ gives

$$\langle\eta_s^2\rangle=\langle n_s\rangle-c^2=c(1-c).$$

For a crystal of $L$ sites with $N_d=cL$ defects on average,

$$\langle|A|^2\rangle=Lc(1-c)=N_d(1-c).$$

Each defect counts once, apart from the factor $1-c$. The interference terms have not been neglected. Their average has gone into the uniform part, which does not scatter sideways.

Random fillings of a cubic lattice confirm this. With 136 defects in a box one wavelength on a side ($c=0.0098$), the scattering per defect was 0.985 of that of a lone defect. This is an average over the 13 smallest nonzero $\mathbf q$ that fit the box, counting $\pm\mathbf q$ once. At $c=0.3$ it was 0.701, which shows the factor $1-c$ clearly. When the same 136 atoms were placed as 17 random blocks of eight, the value rose to 7.68. The expected value, including the finite size of the blocks, is 7.64.

Counting atoms gives the same picture. Suppose a region holds 108 random defects on average. For dilute independent placement the variance of that number is also 108. In clusters of eight there are 13.5 clusters on average, with variance 13.5. If the region is large enough that few clusters are cut by its boundary, each brings eight atoms. The variance of the atom number is then close to $64\times13.5=864$, eight times larger. Clustering leaves the mean mass density alone and makes it lumpier, and a long wave scatters from the lumps.

## From cross-section to scattering rate

A phonon moving at speed $v$ among $n$ independent scatterers per unit volume is scattered at the rate $1/\tau=n\sigma v$. For isolated defects at small $c$, $n=c/V_0$ and

$$\frac1{\tau_1}=\frac{c}{V_0}\,\frac{V_0^2\delta^2k^4}{4\pi}\,v=\frac{V_0\,c\,\delta^2\omega^4}{4\pi v^3},$$

where the last step uses $k=\omega/v$. With the same atomic fraction $c$ in clusters, there are $N$ times fewer scatterers, each $N^2$ times stronger:

$$\frac1{\tau_N}=\frac{c}{NV_0}\,N^2\sigma_1v=\frac{N}{\tau_1}.$$

A sample with mixed cluster sizes follows from the same argument. If there are $p_m$ clusters of $m$ atoms per unit volume, the rate is $v\sigma_1\sum_mp_mm^2$, and the gain over isolated atoms is

$$\frac{\sum_mp_mm^2}{\sum_mp_mm}.$$

This is the cluster size averaged over atoms, not over clusters. If one atom in ten belongs to a cluster of eight and the rest are isolated, the gain is $0.9\times1+0.1\times8=1.7$. A small clustered minority can thus matter.

## When the cluster is not quite a point

For clusters of random orientation, the incoming and outgoing directions can be averaged independently. For two atoms a distance $d$ apart, one such average is

$$\frac12\int_{-1}^{1}e^{-ikd\mu}\,d\mu=\frac{\sin kd}{kd}.$$

The other average gives the same factor, so

$$\langle|A|^2\rangle=\sum_{i,j}\left(\frac{\sin kr_{ij}}{kr_{ij}}\right)^2 .$$

For small $x$, $(\sin x/x)^2\approx(1-x^2/6)^2\approx1-x^2/3$. Let $\mathbf s_i$ be the atomic positions measured from their centre, so that $\sum_i\mathbf s_i=0$, and let $R_g^2=\sum_is_i^2/N$. Then

$$\sum_{i,j}r_{ij}^2=2N\sum_is_i^2-2\Big|\sum_i\mathbf s_i\Big|^2=2N^2R_g^2,$$

and the gain per defect becomes

$$G=\frac{\langle|A|^2\rangle}{N}\approx N\left(1-\frac{2k^2R_g^2}{3}\right).$$

In the opposite case, with all distances much larger than $1/k$, the terms with $i\ne j$ die away and $G\to1$.

## Germanium in silicon

Take silicon with 1 % germanium and a phonon of frequency 1 THz, with a round average sound speed of 6000 m/s. The atomic masses, 28.085 u and 72.63 u, give $\delta=44.545/28.085=1.586$. The lattice parameter 0.5431 nm, with eight atoms per cube, gives $V_0=0.02002\ \mathrm{nm^3}$. The wavelength is 6.0 nm and $k=1.047\ \mathrm{nm^{-1}}$. One cubed wavelength holds about 108 germanium atoms.

For one germanium atom,

$$\sigma_1=\frac{(0.02002)^2(1.586)^2(1.047)^4}{4\pi}\ \mathrm{nm^2}=9.65\times10^{-5}\ \mathrm{nm^2}.$$

The isolated rate is

$$\frac1{\tau_1}=\frac{0.01}{0.02002\ \mathrm{nm^3}}\,(9.65\times10^{-5}\ \mathrm{nm^2})(6.0\times10^{12}\ \mathrm{nm/s})=2.9\times10^8\ \mathrm{s^{-1}},$$

and the mean free path $v\tau_1$ is 21 µm.

Now gather the same atoms into clusters of eight: two bonded neighbours and the six other atoms bonded to them. Here $R_g=0.263$ nm and $kR_g=0.275$. The full sum over distances gives $G=7.6$, which is 5 % below the point limit of 8. The rate rises to $2.2\times10^9\ \mathrm{s^{-1}}$ and the path falls to 2.7 µm. With the cluster's atoms moved fifty times farther apart, the gain drops to 1.01.

Frequency controls the coherence. In the Born approximation and with linear dispersion, the gain is 8.0 at 0.1 THz, 6.6 at 2 THz and 5.2 at 3 THz. These values count scattering in all directions equally. A cluster of finite size scatters somewhat more forward, so the gain in lost forward momentum, which matters for heat flow, is smaller: about 7.5 at 1 THz and 4.4 at 3 THz. The absolute rate still vanishes as $\omega^4$ at low frequency, so the phonons for which the cluster acts most nearly as a point are those that defects scatter least. The values at 2 and 3 THz describe a weak mass contrast only. For germanium the re-scattering discussed below grows as $\omega^2$ and is no longer small there. On the simple cubic model lattice with the germanium contrast, the exact cross-section of one atom is 1.3 times the weak-contrast value at 2 THz and 2.0 times at 3 THz. The exact gain of a $2\times2\times2$ block first rises, to about 10 at 2 THz against 6.8 for a weak contrast, and then falls to about 5.5 at 3 THz.

Phonons also scatter from one another. A rough rate for this at 1 THz and room temperature is $1\times10^9\ \mathrm{s^{-1}}$. Adding it to the defect rate gives total paths of 4.7 µm for isolated germanium and 1.9 µm for clusters. The total path thus shrinks by a factor of about 2.5, not 7.6, because the phonon–phonon rate is the same in both samples.

## How far the numbers can be trusted

The Born approximation lets the incident wave alone drive each defect. It ignores the reaction of a defect's own wave on its motion, which is present even for a single atom, and the waves that defects send to each other. With phase differences left out, the field reaching one atom from the others, relative to the incident wave, is roughly

$$\frac{k^2V_0\,\delta}{4\pi N}\sum_{i\neq j}\frac1{r_{ij}}\approx0.055 .$$

For heavy atoms this contribution is positive and adds to the driving motion. The exact calculation on the simple cubic lattice, with the germanium mass contrast and the same atomic volume, raises the cross-section by 7 % for one atom and by 20 % for a $2\times2\times2$ block. These percentages belong to the model lattice. Nearest-neighbour spring models of silicon's diamond lattice give roughly 6 to 7 % for one atom if the springs are fitted to the transverse sound speed, and roughly 15 % if they are fitted to the transverse frequency at the zone edge. All these figures are for 1 THz. The gain of the block changes from 7.7 for a weak contrast to 8.7. The factor $N$ is therefore the leading result for a small cluster and weak scattering, not an upper bound.

Germanium also changes the local stiffness. Let the relative change be $s$ in the volume of each defect atom. This adds a source $-\nabla\cdot(s\nabla u)$ to the right side of the wave equation. In the far field, integration by parts turns the divergence into a factor $i\mathbf k'$, while the gradient of the incident wave gives $i\mathbf k$. Their product is $-\mathbf k\cdot\mathbf k'=-k^2\cos\theta$, so $\delta$ is replaced by $\delta-s\cos\theta$. Heat flow is sensitive to lost forward momentum, which weights each direction by $1-\cos\theta$. The average is

$$\frac{\langle(\delta-s\cos\theta)^2(1-\cos\theta)\rangle}{\delta^2}=1+\frac{2s}{3\delta}+\frac{s^2}{3\delta^2}.$$

For a rough contrast $s=\mp0.25$ this is 0.90 or 1.11. If $s$ per atom is the same in both arrangements, it cancels from the gain in the limit of a small cluster. The strain field that extends outside a misfitting cluster is not included.

Real silicon has different longitudinal and transverse speeds. Rough values of 9000 and 5400 m/s change the isolated rate by 1 %, and using the transverse speed for $k$ lowers the gain to 7.5. The speeds also depend on direction, and silicon's elastic constants then give an isolated rate about 6 % higher than the round speed does. If the transverse branch is taken as a sine curve with its top at 4.5 THz, its bending raises the density of final states at 1 THz by about 4 %. The true figure depends on the shape of the branch.

The larger differences from real devices lie elsewhere. Silicon–germanium layers in transistors can contain tens of per cent of germanium, far above the dilute 1 % used here. Silicon and germanium mix readily, so the eight-atom clusters are an assumed arrangement, not a description of a typical layer. Device layers are also thin. Suppose the surfaces of a layer 100 nm thick scatter diffusely. For heat flow across the layer, they add a rate of roughly $v/(100\ \mathrm{nm})=6\times10^{10}\ \mathrm{s^{-1}}$. The total path is then about 98 nm with isolated germanium and 95 nm with clusters, a change of only 3 %. Following the phonons between the two surfaces in all directions gives shorter effective paths, about 73 and 71 nm, but the change is still only about 3 %. Along the layer this estimate fails, because phonons moving nearly parallel to the surfaces travel far before they meet one. Let $\Lambda$ be the total path in thick material, $D$ the layer thickness and $\mu$ the cosine of the angle to the layer normal. The effective path along the layer is $\frac32\int_0^1(1-\mu^2)\,\Lambda\left[1-\frac{\Lambda\mu}{D}\left(1-e^{-D/(\Lambda\mu)}\right)\right]d\mu$. This gives about 0.32 µm with isolated germanium and 0.25 µm with clusters, a fall of about 21 %. For this phonon, clustering hardly matters for heat flow across such a layer, but it still matters for flow along it. The thermal conductivity would require a sum over all phonon frequencies, which one mode cannot replace.

The numerical output below lists most of the values used here.

## Computed results

```
TESTS ON MODEL LATTICES
one defect, exact/Born sigma at k=0.1: 1.0009
8-site block, exact gain per defect at k=0.1: 7.961
random defects inside one cubed wavelength: 136
their atomic fraction: 0.00984
random: scattering per defect (one defect = 1): 0.985
random: part from the mean amplitude: 0.00063
random at fraction 0.3: scattering per defect: 0.701
same atoms in 8-site blocks: per defect: 7.68
  block value expected with finite size: 7.64
ring, 10 % heavy atoms, delta 1.5: omega^2 ratio 0.8699
  ratio expected from mean mass: 0.8696
EXAMPLE: Ge IN Si
masses Si, Ge: 28.085, 72.63 u; delta = 1.5861
lattice parameter: 0.5431 nm; V0 = 0.02002 nm^3
Ge fraction 0.01; frequency 1.0 THz; v 6000 m/s
omega = 6.2832e+12 rad/s; k = 1.0472 nm^-1
wavelength = 6.00 nm
Ge atoms in one cubed wavelength: 108
cluster: N = 8, radius of gyration 0.2629 nm
largest distance in cluster: 0.592 nm
k times radius of gyration: 0.275
sigma of one Ge atom: 9.6530e-05 nm^2
sigma of cluster, N^2 limit: 6.1779e-03 nm^2
Born gain per defect with finite size: 7.607
  from direct angular quadrature: 7.607
  from radius-of-gyration expansion: 7.596
gain with atoms moved 50 times farther apart: 1.010
gain at 0.1 THz (linear dispersion): 7.996
gain at 2.0 THz (linear dispersion): 6.561
gain at 3.0 THz (linear dispersion): 5.184
rate isolated: 2.892e+08 s^-1; path 20.74 um
rate N-fold limit: 2.314e+09 s^-1; path 2.59 um
rate clustered, finite size: 2.200e+09 s^-1; path 2.73 um
rough anharmonic rate, 300 K: 1.0e+09 s^-1; path 6.0 um
total path, isolated + anharmonic: 4.65 um
total path, clustered + anharmonic: 1.87 um
NEGLECTED EFFECTS
speed change from mean mass, -c delta/2: -0.79 %
cubic-cell model: k times cell edge = 0.2844
multiple scattering, one atom: sigma x 1.068
multiple scattering, 8-site block: sigma x 1.203
block gain per defect, weak delta: 7.689
block gain per defect, Ge delta, exact: 8.658
stiffness contrast -0.25: momentum-loss rate x 0.903
stiffness contrast +0.25: momentum-loss rate x 1.113
rough speeds L, T: 9000, 5400 m/s; isolated rate x 1.013
Born gain using transverse speed: 7.519
transverse dispersion: density of final states x 1.043
```
